# Factorisation theorem and cancellation of the fourth-order renormalisation term

## Premises and conventions

A fixed number of non-relativistic electrons moves in the field of fixed nuclei. The electrons are described in a finite orthonormal basis of spin orbitals with creation operators $c_p^\dagger$. Three premises hold throughout.

1. The reference state $|0\rangle$ is a single determinant that solves the Hartree–Fock equations. The spin orbitals are canonical: they diagonalise the Fock operator, with eigenvalues $\varepsilon_p$. The labels $i,j$ denote occupied spin orbitals, $a,b$ virtual ones, and $p,q,r,s$ either kind.
2. Every virtual orbital energy lies above every occupied orbital energy.
3. The unperturbed Hamiltonian is the Fock operator (Møller–Plesset partition), and all constants are collected in the Hartree–Fock energy $E_{\rm HF}$.

Normal ordering, marked by colons, refers to $|0\rangle$. The particle creators $c_a^\dagger$ and the hole creators $c_i$ are moved, with the sign of the permutation, to the left of their adjoints, which annihilate $|0\rangle$. Wick's theorem then splits the Hamiltonian into $H=E_{\rm HF}+H_0+W$, with

$$
H_0=\sum_p\varepsilon_p :\!c_p^\dagger c_p\!:\,,\qquad
W=\frac14\sum_{pqrs}\langle pq\|rs\rangle :\!c_p^\dagger c_q^\dagger c_s c_r\!:\,. \tag{1}
$$

Here $\langle pq\|rs\rangle=\langle pq|rs\rangle-\langle pq|sr\rangle$ is the antisymmetrised Coulomb integral; in $\langle pq|rs\rangle$ the labels $p$ and $r$ belong to the first electron. Normal ordering gives $H_0|0\rangle=0$ and $\langle0|W|0\rangle=0$.

The *rank* of a determinant $|\Phi\rangle$ is its number of particles, which equals its number of holes. Each excited determinant is an eigenvector of $H_0$. Its eigenvalue $\Delta_\Phi$ is the sum of the particle orbital energies minus the sum of the hole orbital energies, and it is positive by premise 2. The reduced resolvent

$$
R=-\sum_{\Phi\neq0}\frac{|\Phi\rangle\langle\Phi|}{\Delta_\Phi} \tag{2}
$$

is therefore well defined. It is Hermitian, annihilates $|0\rangle$, and inverts $-H_0$ on the excited determinants.

Statements about the size of a system use a further premise.

4. The system consists of $N$ identical *separated fragments*, labelled $A,B$. Each spin orbital belongs to one fragment, each fragment has its own Hartree–Fock determinant, and all couplings between fragments are zero, as in the limit of infinite separation of neutral fragments.

Under premise 4, $H_0=\sum_AH_{0A}$ and $W=\sum_AW_A$. Operators of different fragments commute, because each is built from products of an even number of fermion operators.

## The perturbation series through fourth order

Introduce a coupling parameter $\lambda$, with physical value $\lambda=1$, and define the correlation energy $E_c$ by

$$
(H_0+\lambda W)|\Psi\rangle=E_c(\lambda)|\Psi\rangle .
$$

The space is finite-dimensional and the eigenvalue zero of $H_0$ is non-degenerate. The eigenvalue and eigenvector that continue from $|0\rangle$ are thus analytic near $\lambda=0$, and we write $E_c=\sum_{n\ge1}\lambda^nE_n$ and $|\Psi\rangle=\sum_{n\ge0}\lambda^n|\Psi_n\rangle$. We take $|\Psi_0\rangle=|0\rangle$ and use intermediate normalisation, $\langle0|\Psi_n\rangle=0$ for $n\ge1$. The terms of order $\lambda^n$ give

$$
H_0|\Psi_n\rangle+W|\Psi_{n-1}\rangle=\sum_{k=1}^{n}E_k|\Psi_{n-k}\rangle .
$$

Projecting this equation on $\langle0|$ gives the energy, and applying $R$ to it gives the wave function:

$$
E_n=\langle0|W|\Psi_{n-1}\rangle,\qquad
|\Psi_n\rangle=RW|\Psi_{n-1}\rangle-\sum_{k=1}^{n-1}E_kR|\Psi_{n-k}\rangle . \tag{3}
$$

Since $E_1=\langle0|W|0\rangle=0$, the first three corrections are

$$
|\Psi_1\rangle=RW|0\rangle,\qquad
|\Psi_2\rangle=RW|\Psi_1\rangle,\qquad
|\Psi_3\rangle=RW|\Psi_2\rangle-E_2R|\Psi_1\rangle .
$$

Insert these into the first of equations (3) and use $\langle0|WR=\langle\Psi_1|$. The results are $E_2=\langle0|WRW|0\rangle$, $E_3=\langle\Psi_1|W|\Psi_1\rangle$ and

$$
E_4=\langle\Psi_1|WRW|\Psi_1\rangle-E_2S,\qquad S=\langle\Psi_1|\Psi_1\rangle . \tag{4}
$$

The first term of (4) is the *principal term*. The second, $-E_2S$, is the *renormalisation term*.

## Double excitations and the dependence on size

Let a Greek label stand for a set $\mu=(i<j,\ a<b)$, and define

$$
X_\mu=c_a^\dagger c_b^\dagger c_jc_i,\qquad
v_\mu=\langle ab\|ij\rangle,\qquad
\Delta_\mu=\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j .
$$

Each $X_\mu$ is a product of four particle and hole creators, all of which anticommute with one another. Hence the $X_\mu$ commute, and $X_\nu X_\mu=0$ if $\mu$ and $\nu$ have a spin orbital in common. Equation (1) also gives $[H_0,X_\mu]=\Delta_\mu X_\mu$.

The operator $W$ changes the rank by at most two. The part that raises it by two is $W_+=\sum_\mu v_\mu X_\mu$, and the part that lowers it by two is $W_-=W_+^\dagger$. Every part of $W$ other than $W_+$ has an annihilator on its right, so $W|0\rangle=W_+|0\rangle$. It follows that

$$
|\Psi_1\rangle=T|0\rangle,\qquad T=\sum_\mu t_\mu X_\mu,\qquad t_\mu=-\frac{v_\mu}{\Delta_\mu}, \tag{5}
$$

and, since the vectors $X_\mu|0\rangle$ are orthonormal,

$$
E_2=-\sum_\nu\frac{|v_\nu|^2}{\Delta_\nu},\qquad
S=\sum_\mu\frac{|v_\mu|^2}{\Delta_\mu^2}. \tag{6}
$$

We take at least one $v_\mu$ to be non-zero. Then $E_2<0$ and $S>0$, and the renormalisation term is positive.

The vector $|\Psi_1\rangle$ has rank two, so $W|\Psi_1\rangle$ has components of ranks zero to four. The resolvent removes rank zero, and (4) becomes

$$
E_4=\sum_{k=1}^4E_4^{[k]}-E_2S,\qquad
E_4^{[k]}=-\sum_{\Phi\ \text{of rank}\ k}\frac{|\langle\Phi|W|\Psi_1\rangle|^2}{\Delta_\Phi}. \tag{7}
$$

Now apply premise 4. The integral $v_\mu$ vanishes unless all four of its spin orbitals lie on one fragment, so $T=\sum_AT_A$. Both sums in (6) are proportional to $N$, and the renormalisation term is proportional to $N^2$.

To find how the other terms depend on $N$, write

$$
W|\Psi_1\rangle=\sum_AW_AT_A|0\rangle+\sum_{A\ne B}W_BT_A|0\rangle .
$$

In the second sum $W_B$ acts on an unexcited fragment and excites it doubly, so that sum has rank four. The components of ranks one, two and three come from the first sum. Each of them is an excitation of a single fragment, and excitations of different fragments are orthogonal. Thus $E_3$, $E_4^{[1]}$, $E_4^{[2]}$ and $E_4^{[3]}$ are sums over fragments and are proportional to $N$.

The whole of $E_4$ is proportional to $N$ as well. The product of the fragment eigenvectors is an eigenvector of $H_0+\lambda W$, and its eigenvalue is the sum of the fragment eigenvalues at every $\lambda$ near zero, hence in every order. The quadruple-excitation part $E_4^{[4]}$ must therefore contain a term in $N^2$ that cancels the renormalisation term. We now identify this term using premises 1 to 3 alone.

## Linked and unlinked parts of the quadruple-excitation term

Rank four is reached from rank two by $W_+$ and left again by $W_-$, so

$$
E_4^{[4]}=\langle0|T^\dagger W_-RW_+T|0\rangle . \tag{8}
$$

The commutator of $H_0$ with $X_\mu$ gives

$$
RX_\nu X_\mu|0\rangle=-\frac{X_\nu X_\mu|0\rangle}{\Delta_\mu+\Delta_\nu}. \tag{9}
$$

This equation also holds when $\mu$ and $\nu$ share a spin orbital, because both sides are then zero. We may therefore let every label run over all double excitations, without restriction. Inserting (5) and (9) into (8) gives

$$
E_4^{[4]}=-\sum_{\sigma\rho\nu\mu}
\frac{v_\sigma^*v_\rho^*v_\nu v_\mu\;G_{\sigma\rho\nu\mu}}{\Delta_\sigma(\Delta_\mu+\Delta_\nu)\Delta_\mu},\qquad
G_{\sigma\rho\nu\mu}=\langle0|X_\sigma^\dagger X_\rho^\dagger X_\nu X_\mu|0\rangle . \tag{10}
$$

By Wick's theorem, which holds whether or not orbital labels coincide, $G$ is the sum of all complete contractions. To each complete contraction belongs a diagram, in which every $X$ or $X^\dagger$ is a vertex and every contraction is a line. The *time ordering* of the diagram is the order in which the vertices act, here $\mu,\nu,\rho,\sigma$. An energy diagram is *linked* if it is connected, and *unlinked* if it falls into closed pieces with no line between them.

Four lines meet at each vertex, and each line joins a creating vertex $X$ to an annihilating vertex $X^\dagger$. A closed piece therefore contains equally many vertices of the two kinds. An unlinked diagram of (10) must then consist of two pieces with two vertices each, and there are two ways to form the pairs: $\sigma$ with $\mu$ and $\rho$ with $\nu$, or $\sigma$ with $\nu$ and $\rho$ with $\mu$.

The contractions within one pair add up to an overlap such as $\langle0|X_\rho^\dagger X_\nu|0\rangle=\delta_{\rho\nu}$. Bringing the partners next to each other produces no sign, since each vertex contains four fermion operators. Hence

$$
G_{\sigma\rho\nu\mu}=\delta_{\sigma\mu}\delta_{\rho\nu}+\delta_{\sigma\nu}\delta_{\rho\mu}+C_{\sigma\rho\nu\mu}, \tag{11}
$$

where $C$ is the sum of the connected contractions. Correspondingly $E_4^{[4]}=U+L$. The linked part $L$ is (10) with $C$ in place of $G$, and the unlinked part is

$$
U=-\sum_{\mu\nu}|v_\mu|^2|v_\nu|^2
\left[\frac{1}{\Delta_\mu(\Delta_\mu+\Delta_\nu)\Delta_\mu}
+\frac{1}{\Delta_\nu(\Delta_\mu+\Delta_\nu)\Delta_\mu}\right]. \tag{12}
$$

In both terms the piece $\mu$ opens first and the piece $\nu$ opens second. In the first term $\nu$ closes before $\mu$, and in the second $\mu$ closes before $\nu$. The remaining ordering, in which $\mu$ closes before $\nu$ opens, has $|0\rangle$ as its middle state and is excluded by $R$. The numerators in (12) are products of one factor for each piece, but the middle denominator $\Delta_\mu+\Delta_\nu$ couples the two pieces.

## The factorisation theorem

Consider two parts of a diagram with no line between them. The first has $m$ vertices that act in a fixed order, and after its $k$th vertex its open lines carry the excitation energy $x_k>0$. The second has $n$ vertices in a fixed order, with excitation energies $y_l>0$. Put $x_0=y_0=0$.

A relative time ordering is one of the $\binom{m+n}{m}$ ways of interleaving the two sequences of vertices. When $k$ vertices of the first part and $l$ of the second have acted, the excitation energy is $x_k+y_l$, because $H_0$ is a one-body operator. A resolvent after each vertex thus supplies a factor $-1/(x_k+y_l)$.

The $m+n$ minus signs are common to all orderings. So are the matrix elements and the fermion sign, provided that the orbital labels of the two parts are summed independently, since interchanging two vertices is an even permutation of fermion operators. The sum over orderings then acts on the denominators alone. Let $F_{mn}$ be the sum, over all relative time orderings, of the product of the $m+n$ factors $1/(x_k+y_l)$.

**Theorem.** The sum over relative time orderings equals the product of the denominator factors that the two parts have separately:

$$
F_{mn}=\Pi_{mn},\qquad \Pi_{mn}=\prod_{k=1}^m\frac1{x_k}\;\prod_{l=1}^n\frac1{y_l}. \tag{13}
$$

**Proof.** If $m=0$ or $n=0$, there is a single ordering and (13) is immediate. For $m,n\ge1$ use induction on $m+n$. In every ordering the last factor is $1/(x_m+y_n)$. The last vertex belongs either to the first part or to the second, and the vertices before it run through all orderings counted by $F_{m-1,n}$ or by $F_{m,n-1}$, respectively. Therefore

$$
F_{mn}=\frac{F_{m-1,n}+F_{m,n-1}}{x_m+y_n}.
$$

By the induction hypothesis, $F_{m-1,n}=x_m\Pi_{mn}$ and $F_{m,n-1}=y_n\Pi_{mn}$. Their sum is $(x_m+y_n)\Pi_{mn}$, and division by $x_m+y_n$ gives (13). $\square$

For one vertex in each part the theorem reads

$$
\frac1{x+y}\left(\frac1x+\frac1y\right)=\frac1{xy}. \tag{14}
$$

## Cancellation of the renormalisation term

Both terms in the bracket of (12) contain the factor $1/\Delta_\mu$ of the first intermediate state. What is left, read from the bra side, is the sum over the two orders of the two closing vertices. Equation (14) gives

$$
\frac1{\Delta_\mu}\cdot\frac1{\Delta_\mu+\Delta_\nu}\left(\frac1{\Delta_\mu}+\frac1{\Delta_\nu}\right)
=\frac1{\Delta_\mu^2\,\Delta_\nu}.
$$

The labels $\mu$ and $\nu$ run independently, so the double sum is a product of the two sums in (6):

$$
U=\left(-\sum_\nu\frac{|v_\nu|^2}{\Delta_\nu}\right)\left(\sum_\mu\frac{|v_\mu|^2}{\Delta_\mu^2}\right)
=+E_2\langle\Psi_1|\Psi_1\rangle . \tag{15}
$$

The unlinked part is negative, and it is equal and opposite to the renormalisation term. Substitution into (7) leaves

$$
E_4=E_4^{[1]}+E_4^{[2]}+E_4^{[3]}+L . \tag{16}
$$

Equations (15) and (16) hold for every system that satisfies premises 1 to 3, whether or not it consists of fragments. They are identities between Taylor coefficients and do not require the series to converge at $\lambda=1$.

### Exclusion-violating terms

Write $\mu\sim\nu$ if the two excitations share at least one spin orbital; this includes $\mu=\nu$. A term of (12) with $\mu\sim\nu$ has two identical particles or two identical holes in its middle state, and it is called *exclusion-principle violating* (EPV). By (14), these terms add up to

$$
U_{\rm EPV}=-\sum_{\mu\sim\nu}\frac{|v_\mu|^2|v_\nu|^2}{\Delta_\mu^2\,\Delta_\nu}. \tag{17}
$$

This sum is strictly negative, since no term is positive and at least one term with $\mu=\nu$ is non-zero. An unlinked sum restricted to pairs allowed by the exclusion principle would equal $E_2S-U_{\rm EPV}$, which does not cancel the renormalisation term. The EPV terms are thus necessary for (15).

Their inclusion does not change $E_4^{[4]}$. For $\mu\sim\nu$ the product $X_\nu X_\mu$ is zero, so $G$ vanishes and (11) gives

$$
C_{\sigma\rho\nu\mu}=-\delta_{\sigma\mu}\delta_{\rho\nu}-\delta_{\sigma\nu}\delta_{\rho\mu}\qquad(\mu\sim\nu). \tag{18}
$$

Each unlinked EPV term is accordingly matched by linked terms of opposite total value, and the terms of $L$ with $\mu\sim\nu$ add up to $-U_{\rm EPV}>0$. Once $U$ has been cancelled against the renormalisation term, these linked EPV terms remain in (16) as part of the energy.

### The linked remainder

The factorisation theorem also gives $L$ in closed form. By (5) and (9), the rank-four part of $|\Psi_2\rangle$ is

$$
RW_+T|0\rangle=\sum_{\mu\nu}\frac{v_\mu v_\nu}{\Delta_\mu(\Delta_\mu+\Delta_\nu)}X_\nu X_\mu|0\rangle .
$$

Because $X_\nu X_\mu$ is symmetric in its labels, the coefficient may be replaced by its average with the coefficient that has $\mu$ and $\nu$ interchanged. Equation (14) turns this average into $\tfrac12t_\mu t_\nu$, so

$$
RW_+T|0\rangle=\tfrac12T^2|0\rangle,\qquad
E_4^{[4]}=\tfrac12\langle0|T^\dagger W_-T^2|0\rangle . \tag{19}
$$

Next expand the double commutator,

$$
[[W_-,T],T]=W_-T^2-2TW_-T+T^2W_- .
$$

Acting on $|0\rangle$, the last term vanishes. In the middle term, $W_-T|0\rangle=\sum_\mu v_\mu^*t_\mu|0\rangle=E_2|0\rangle$. Hence

$$
\tfrac12W_-T^2|0\rangle=E_2\,T|0\rangle+\tfrac12[[W_-,T],T]\,|0\rangle .
$$

Multiplication by $\langle0|T^\dagger$ gives $E_4^{[4]}$ on the left and $E_2S=U$ as the first term on the right. The second term is therefore the linked part:

$$
L=\tfrac12\langle0|T^\dagger\,[[W_-,T],T]\,|0\rangle . \tag{20}
$$

Under premise 4, operators of different fragments commute, so the double commutator is a sum of single-fragment operators. The operator of fragment $A$ turns $|0\rangle$ into a double excitation of $A$, which is orthogonal to $T_B|0\rangle$ for $B\ne A$. Thus $L$ is proportional to $N$, and so is each of the four terms in (16).

## Separated hydrogen molecules in a minimal basis

Let each fragment be an H$_2$ molecule with two real spatial orbitals, a bonding orbital $g$ that is even under inversion and an antibonding orbital $u$ that is odd. The reference configuration is $g^2$. Both $H_0$ and $W$ conserve the electron number and the parity of each molecule. The two-electron configurations $gu$ are odd, so each molecule stays in the space spanned by $g^2$ and $u^2$. Molecule $A$ has one double excitation,

$$
X_A=c_{u\uparrow}^\dagger c_{u\downarrow}^\dagger c_{g\downarrow}c_{g\uparrow},
$$

and its matrix element is the exchange integral $v_A=\langle uu|gg\rangle=K>0$.

Denote the diagonal one-electron integrals by $h_g,h_u$ and the Coulomb integrals by $J_{gg},J_{uu},J_{gu}$. The orbital energies are $\varepsilon_g=h_g+J_{gg}$ and $\varepsilon_u=h_u+2J_{gu}-K$. The two configurations have the electronic energies $2h_g+J_{gg}$ and $2h_u+J_{uu}$. We call their difference $2D$, and eliminating $h_g$ and $h_u$ gives

$$
2D=\Delta+w,\qquad \Delta=2(\varepsilon_u-\varepsilon_g),\qquad w=J_{gg}+J_{uu}-2(2J_{gu}-K) . \tag{21}
$$

We take $D>0$. In the basis $(g^2,u^2)$ the Hamiltonian of one molecule, measured from its Hartree–Fock energy, is

$$
H_{0A}+\lambda W_A=\begin{pmatrix}0&\lambda K\\ \lambda K&\Delta+\lambda w\end{pmatrix}. \tag{22}
$$

### Order-by-order evaluation

Every amplitude in (5) equals $t=-K/\Delta$, so

$$
E_2=-\frac{NK^2}{\Delta},\qquad S=\frac{NK^2}{\Delta^2},\qquad -E_2S=\frac{N^2K^4}{\Delta^3}. \tag{23}
$$

From (22),

$$
W|\Psi_1\rangle=NKt\,|0\rangle+wt\sum_AX_A|0\rangle+2Kt\sum_{A<B}X_AX_B|0\rangle .
$$

The factor of two arises because either molecule of a pair can be excited first. There is no component of rank one or three, so $E_4^{[1]}=E_4^{[3]}=0$. The rank-two component gives $E_3=Nwt^2=NK^2w/\Delta^2$. There are $N$ determinants of rank two with denominator $\Delta$, and $N(N-1)/2$ of rank four with denominator $2\Delta$. Equation (7) therefore gives

$$
E_4^{[2]}=-\frac{NK^2w^2}{\Delta^3},\qquad
E_4^{[4]}=-\frac{N(N-1)}2\,\frac{(2Kt)^2}{2\Delta}=-\frac{N(N-1)K^4}{\Delta^3}. \tag{24}
$$

The unlinked sum (12) runs over all $N^2$ ordered pairs of molecules, and each pair contributes $-K^4/\Delta^3$. The $N$ pairs in which the same molecule occurs twice are the EPV terms.

For two different molecules the vectors $X_AX_B|0\rangle$ with $A<B$ are orthonormal, so $G$ equals the two products of Kronecker symbols in (11) and $C$ vanishes. For a repeated molecule, (18) gives $C_{AAAA}=-2$, which enters (10) with the denominator $2\Delta^3$. Thus

$$
U=-\frac{N^2K^4}{\Delta^3},\qquad L=-U_{\rm EPV}=\frac{NK^4}{\Delta^3}. \tag{25}
$$

The sum $U+L$ reproduces $E_4^{[4]}$ in (24), and $U$ cancels the renormalisation term in (23). In this model the linked part consists entirely of EPV terms. The fourth-order energy is

$$
E_4=N\left(-\frac{K^2w^2}{\Delta^3}+\frac{K^4}{\Delta^3}\right). \tag{26}
$$

### Full configuration interaction

Put $D_\lambda=(\Delta+\lambda w)/2$, which is positive for $0\le\lambda\le1$ and equals $D$ at $\lambda=1$. The eigenvalues $e$ of (22) satisfy $e(e-2D_\lambda)=\lambda^2K^2$. Adding the lower roots of the $N$ molecules gives the full configuration interaction (FCI) energy

$$
E_c^{\rm FCI}(\lambda)=N\left(D_\lambda-\sqrt{D_\lambda^2+\lambda^2K^2}\right). \tag{27}
$$

Expand first the square root and then the powers of $\Delta+\lambda w$:

$$
\begin{aligned}
\frac{E_c^{\rm FCI}}N&=-\frac{\lambda^2K^2}{\Delta+\lambda w}+\frac{\lambda^4K^4}{(\Delta+\lambda w)^3}+O(\lambda^6)\\
&=-\lambda^2\frac{K^2}{\Delta}+\lambda^3\frac{K^2w}{\Delta^2}+\lambda^4\,\frac{K^4-K^2w^2}{\Delta^3}+O(\lambda^5).
\end{aligned} \tag{28}
$$

The coefficients agree with $E_2$, $E_3$ and $E_4$ found above, including the linked EPV term $K^4/\Delta^3$.

### Doubles configuration interaction

Doubles configuration interaction (DCI) diagonalises the Hamiltonian in the space of the reference and the determinants of rank two. The recursion (3) applies in this space with $R$ restricted to rank two. The restriction leaves $|\Psi_1\rangle$, $E_2$, $E_3$ and $S$ unchanged, but it removes ranks one, three and four from (7):

$$
E_4^{\rm DCI}=E_4^{[2]}-E_2S . \tag{29}
$$

DCI thus keeps the renormalisation term and lacks the unlinked part $U$ that cancels it.

For the hydrogen molecules, a rank-two determinant other than the $X_A|0\rangle$ changes the parity or the electron number of some molecule and does not couple to the reference. With $|\Psi\rangle=|0\rangle+\sum_Ad_AX_A|0\rangle$, the eigenvalue equations are

$$
\lambda K\sum_Ad_A=E_c,\qquad \lambda K+2D_\lambda d_A=E_c\,d_A .
$$

The second equation gives the same coefficient $d_A=\lambda K/(E_c-2D_\lambda)$ for every molecule. The first then becomes

$$
E_c(E_c-2D_\lambda)=N\lambda^2K^2, \tag{30}
$$

and its lower root at $\lambda=1$ is

$$
E_c^{\rm DCI}=D-\sqrt{D^2+NK^2}. \tag{31}
$$

Equation (30) is the equation of one molecule with $K^2$ replaced by $NK^2$. The same replacement on the right of (28) gives

$$
E_4^{\rm DCI}=-\frac{NK^2w^2}{\Delta^3}+\frac{N^2K^4}{\Delta^3}, \tag{32}
$$

in agreement with (29). This coefficient exceeds (26) by $N(N-1)K^4/\Delta^3$, and it is positive for $N>w^2/K^2$.

Rationalising the numerators of (27) and (31) gives the fraction of the correlation energy that DCI recovers at $\lambda=1$:

$$
f_N=\frac{E_c^{\rm DCI}}{E_c^{\rm FCI}}=\frac{D+\sqrt{D^2+K^2}}{D+\sqrt{D^2+NK^2}}. \tag{33}
$$

It equals 1 for one molecule and decreases monotonically with $N$. As $N\to\infty$, $E_c^{\rm DCI}/\sqrt N\to-K$, so the DCI correlation energy per molecule tends to zero.

Let $e=D-\sqrt{D^2+K^2}$ be the correlation energy of one molecule, so that $K^2=e^2-2De$. Setting $E_c=Ne/2$ in (30) at $\lambda=1$ gives $Ne^2/4=e^2-De$. The fraction $f_N$ therefore passes through one half at

$$
N_{1/2}=4\left(1+\frac D{|e|}\right). \tag{34}
$$

The radius of convergence of the series in $\lambda$ is set by the branch points of the roots of (30). They lie where $(\Delta+\lambda w)^2+4N\lambda^2K^2=0$, that is, at $\lambda=-\Delta/(w\pm\mathrm i\sqrt{4NK^2})$. The DCI series thus has the radius

$$
r_N=\frac{\Delta}{\sqrt{w^2+4NK^2}}, \tag{35}
$$

which shrinks as $N$ grows. The series of (27) has the radius $r_1$ for any number of molecules.

## Numerical illustration

Take the following assumed round parameters for the model molecule: $\varepsilon_u-\varepsilon_g$ = 34 eV, $K$ = 5 eV, $J_{gg}$ = 18 eV, $J_{uu}$ = 19 eV and $J_{gu}$ = 18 eV. All results below belong to this model. Equation (21) gives $\Delta$ = 68.0 eV, $w$ = -25.0 eV and $D$ = 21.5 eV.

Per molecule, the second-order energy is -367.6 meV, the third-order energy is -135.2 meV, and the squared norm of the first-order wave function is $S/N$ = 0.00541. The unit in which the unlinked and linked parts (25) are counted is $K^4/\Delta^3$ = 1.988 meV. The table follows from equations (23) to (27) and (31) to (33) at $\lambda=1$, with energies in meV.

| Quantity | $N$ = 1 | $N$ = 2 | $N$ = 10 | $N$ = 100 |
|---|---|---|---|---|
| Renormalisation term $-E_2S$ | 1.99 | 7.95 | 198.8 | 19877 |
| Unlinked part $U$ | -1.99 | -7.95 | -198.8 | -19877 |
| Linked part $L$ | 1.99 | 3.98 | 19.9 | 199 |
| Quadruples $E_4^{[4]}=U+L$ | 0 | -3.98 | -178.9 | -19678 |
| Doubles $E_4^{[2]}$ | -49.69 | -99.39 | -496.9 | -4969 |
| $E_4$ | -47.71 | -95.41 | -477.1 | -4771 |
| $E_4^{\rm DCI}$ | -47.71 | -91.43 | -298.2 | 14908 |
| $E_c^{\rm FCI}/N$ | -573.7 | -573.7 | -573.7 | -573.7 |
| $E_c^{\rm DCI}/N$ | -573.7 | -566.5 | -518.8 | -329.3 |
| Fraction $f_N$ | 1 | 0.987 | 0.904 | 0.574 |

The first two rows cancel in every column, and $E_4/N$ is -47.71 meV for each $N$. The radius $r_1$ = 2.53 exceeds 1, so the full series converges at the physical coupling. Its sum through fourth order is -550.5 meV per molecule, which is 96.0% of the FCI correlation energy for any number of molecules.

In DCI the uncancelled renormalisation term makes the fourth-order coefficient positive for $N$ above 25. At $N$ = 100 the radius (35) has fallen to 0.660, so the DCI series diverges at $\lambda=1$, while the eigenvalue (31) gives 57.4% of the FCI correlation energy. By (34), the fraction recovered by DCI passes through one half at $N_{1/2}$ = 153.9.